\section{Collector space-charge signal delay}

\subsection{Premises and conventions}

The collector depletion layer occupies $0\le x\le W_d$, with $x=0$ at its base edge and $x=W_d$ at its subcollector edge. The derivation rests on six premises.
\begin{enumerate}
\item The problem is one-dimensional, and no current leaves the layer sideways.
\item The thickness $W_d$, the fixed charge density $qN(x)$ and the uniform permittivity $\varepsilon$ do not change with time.
\item The voltage across the layer is constant, so its small-signal part is zero.
\item Mobile charge in the layer consists of electrons of density $n(x,t)$. They are neither generated nor lost there.
\item All electrons at $x$ move towards the subcollector with the velocity $v(x)$. Diffusion is left out. The profile $v(x)$ is piecewise continuous, has a positive lower bound, and does not respond to the signal.
\item The signal enters as an electron current at $x=0$.
\end{enumerate}

The elementary charge is $q>0$. The electron current density is
\begin{equation}
J(x,t)=q\,n(x,t)\,v(x),
\label{eq:J}
\end{equation}
counted positive when electrons move towards $+x$; the conventional current density along $+x$ is therefore $-J$. The electric field $E$ is counted positive along $+x$. Signals vary as the real part of $e^{j\omega t}$ with $\omega>0$, and a tilde marks a complex amplitude. Under this convention a delay by $\tau$ multiplies an amplitude by $e^{-j\omega\tau}$.

The time an electron needs to travel from the base edge to $x$, and the full transit time, are
\begin{equation}
t(x)=\int_0^x\frac{ds}{v(s)},\qquad T=t(W_d).
\label{eq:t}
\end{equation}

\subsection{Current induced in the collector terminal}

Poisson's equation and the conservation of electrons read
\begin{equation}
\varepsilon\frac{\partial E}{\partial x}=q\,(N-n),\qquad
q\frac{\partial n}{\partial t}+\frac{\partial J}{\partial x}=0 .
\label{eq:basic}
\end{equation}
The time derivative of the first equation is $\varepsilon\,\partial^2E/\partial x\,\partial t=-q\,\partial n/\partial t$, because $N$ is fixed. The second equation replaces the right-hand side by $\partial J/\partial x$. Hence
\begin{equation}
\frac{\partial}{\partial x}\left(J-\varepsilon\frac{\partial E}{\partial t}\right)=0 ,
\end{equation}
and the total current density
\begin{equation}
J_{\rm tot}(t)=J(x,t)-\varepsilon\frac{\partial E(x,t)}{\partial t}
\label{eq:total}
\end{equation}
has the same value at every $x$ in the layer. Since total current is conserved and none leaves sideways, $J_{\rm tot}$ is also the current density delivered to the collector terminal.

Integration of Eq.~\eqref{eq:total} over the layer gives
\begin{equation}
W_dJ_{\rm tot}=\int_0^{W_d}J\,dx-\varepsilon\frac{d}{dt}\int_0^{W_d}E\,dx .
\end{equation}
The last integral is minus the potential difference between the two edges. It is constant by premise 3, so its derivative vanishes and
\begin{equation}
J_{\rm tot}(t)=\frac{1}{W_d}\int_0^{W_d}J(x,t)\,dx .
\label{eq:ramo}
\end{equation}
This is the Ramo theorem for a plane layer: the terminal current is the spatial average of the electron current. Electrons contribute to it from the moment they enter the layer.

\subsection{Transport factor}

Equation~\eqref{eq:J} gives $qn=J/v(x)$. With this, the conservation law becomes
\begin{equation}
\frac{1}{v(x)}\frac{\partial J}{\partial t}+\frac{\partial J}{\partial x}=0 .
\end{equation}
For a harmonic signal this is $d\tilde J/dx=-j\omega\tilde J/v(x)$. Its solution with the injected amplitude $\tilde J(0)$ is
\begin{equation}
\tilde J(x)=\tilde J(0)\,e^{-j\omega t(x)} .
\label{eq:wave}
\end{equation}
The electron current is continuous where $v$ jumps, and there the density $n$ jumps instead. Inserting Eq.~\eqref{eq:wave} into Eq.~\eqref{eq:ramo} yields the transport factor
\begin{equation}
B(\omega)\equiv\frac{\tilde J_{\rm tot}}{\tilde J(0)}
=\frac{1}{W_d}\int_0^{W_d}e^{-j\omega t(x)}\,dx .
\label{eq:B}
\end{equation}

\subsection{Constant velocity}

For $v(x)=v_s$ the travel time is $t(x)=x/v_s$. With the transit angle $\theta=\omega W_d/v_s$, Eq.~\eqref{eq:B} becomes
\begin{equation}
B=\frac{1-e^{-j\theta}}{j\theta}
=e^{-j\theta/2}\,\frac{e^{j\theta/2}-e^{-j\theta/2}}{j\theta}.
\end{equation}
The difference of exponentials equals $2j\sin(\theta/2)$, so
\begin{equation}
B=F(\theta),\qquad
F(\theta)\equiv e^{-j\theta/2}\,\frac{\sin(\theta/2)}{\theta/2}.
\label{eq:F}
\end{equation}
For $0<\theta<2\pi$ the sine is positive, and the phase of $B$ is $-\theta/2$. The delay, defined as minus the derivative of the phase with respect to $\omega$, is then
\begin{equation}
\tau_C=\frac{W_d}{2v_s}=\frac{T}{2}
\label{eq:half}
\end{equation}
over this whole range of $\theta$.

\subsection{Arbitrary velocity profile}

Angle brackets denote the average over position,
\begin{equation}
\langle g\rangle=\frac{1}{W_d}\int_0^{W_d}g(x)\,dx ,
\end{equation}
so that $B=\langle e^{-j\omega t}\rangle$. For real $u$, Taylor's formula with integral remainder reads
\begin{equation}
e^{-ju}=1-ju-\int_0^u(u-s)\,e^{-js}\,ds .
\end{equation}
The modulus of the remainder is at most $u^2/2$. Setting $u=\omega t(x)$ and averaging gives
\begin{equation}
\left|B(\omega)-1+j\omega\langle t\rangle\right|\le\tfrac12\,\omega^2\langle t^2\rangle .
\label{eq:bound}
\end{equation}
Thus $B=1-j\omega\langle t\rangle+O(\omega^2)$, and the phase of $B$ has the slope $-\langle t\rangle$ at $\omega=0$. The low-frequency signal delay is therefore
\begin{equation}
\tau_C=\langle t\rangle=\frac{1}{W_d}\int_0^{W_d}dx\int_0^x\frac{ds}{v(s)} .
\end{equation}
The double integral covers the triangle $0\le s\le x\le W_d$. If $x$ is integrated first, it runs from $s$ to $W_d$ and supplies the factor $W_d-s$. Renaming $s$ as $x$ leads to
\begin{equation}
\boxed{\;\tau_C=\int_0^{W_d}\left(1-\frac{x}{W_d}\right)\frac{dx}{v(x)}\;}
\label{eq:main}
\end{equation}

For constant velocity the weight integrates to $W_d/2$, and Eq.~\eqref{eq:half} returns. For any profile the weight falls linearly from one at the base edge to zero at the subcollector edge. A slow section thus adds more delay near the base than an equal section near the subcollector.

The effect of order follows from the mirrored profile $v_R(x)=v(W_d-x)$, which has the same transit time. Substituting $x\to W_d-x$ in its delay integral gives
\begin{equation}
\tau_{C,R}=\int_0^{W_d}\frac{x}{W_d}\,\frac{dx}{v(x)}=T-\tau_C .
\label{eq:mirror}
\end{equation}
The delays of a profile and its mirror image add up to the transit time.

An equivalent constant velocity, defined by $\tau_C=W_d/(2v_{\rm eff})$, satisfies
\begin{equation}
\frac{1}{v_{\rm eff}}=\int_0^{W_d}\frac{2}{W_d}\left(1-\frac{x}{W_d}\right)\frac{dx}{v(x)} .
\label{eq:veff}
\end{equation}
The weight in this integral is non-negative and integrates to one. Hence $1/v_{\rm eff}$ is a weighted mean of $1/v(x)$, and $v_{\rm eff}$ lies between the smallest and the largest velocity of the profile.

\subsection{Magnitude of the transport factor}

Multiplying $B$ by its complex conjugate produces an average over two independent positions $x$ and $x'$:
\begin{equation}
|B|^2=\frac{1}{W_d^2}\int_0^{W_d}\!\!\int_0^{W_d}
\cos\{\omega[t(x)-t(x')]\}\,dx\,dx' .
\end{equation}
The inequality $\cos u\ge1-u^2/2$ applies to each integrand. The double average of $[t(x)-t(x')]^2$ is $2\langle t^2\rangle-2\langle t\rangle^2$. Therefore
\begin{equation}
|B|^2\ge1-\omega^2\sigma^2,\qquad
\sigma^2=\langle t^2\rangle-\tau_C^2 .
\label{eq:mag}
\end{equation}
The loss of magnitude is governed by the spread of travel times over the layer, whereas the delay is governed by their mean. For constant velocity $\langle t^2\rangle=T^2/3$ and $\tau_C=T/2$, so $\sigma^2=T^2/12$. This agrees with the quadratic term of $[\sin(\theta/2)/(\theta/2)]^2=1-\theta^2/12+O(\theta^4)$.

\subsection{Response to a short pulse}

Let a thin sheet of electrons enter at $t=0$. Its position $X(t)$ obeys $dX/dt=v(X)$. By Eq.~\eqref{eq:ramo}, the terminal current per unit injected charge is
\begin{equation}
h(t)=\frac{v(X(t))}{W_d},\qquad 0<t<T,
\label{eq:h}
\end{equation}
and zero at other times. Since $h\,dt=dX/W_d$, the area of the pulse is one and its mean time is
\begin{equation}
\int_0^T t\,h(t)\,dt=\frac{1}{W_d}\int_0^{W_d}t(x)\,dx=\tau_C .
\label{eq:centroid}
\end{equation}
The signal delay is the centroid of the induced current pulse, while the transit time is its duration.

\subsection{Electrostatic form of the delay}

A steady increment $\delta J$ of the electron current adds the density $\delta n=\delta J/[q\,v(x)]$. Poisson's equation then gives
\begin{equation}
\varepsilon\frac{d\,\delta E}{dx}=-\frac{\delta J}{v(x)},\qquad
\delta E(x)=\delta E(0)-\frac{\delta J}{\varepsilon}\,t(x).
\end{equation}
At constant voltage $\langle\delta E\rangle=0$, which fixes $\delta E(0)=\delta J\langle t\rangle/\varepsilon$. Hence
\begin{equation}
\delta E(x)=\frac{\delta J}{\varepsilon}\,[\tau_C-t(x)],\qquad
\tau_C=\frac{\varepsilon\,\delta E(0)}{\delta J}.
\label{eq:field}
\end{equation}
If the steady field points towards the base, then $E<0$, and a small positive $\delta J$ weakens the field at $x=0$. At $x=W_d$ the change is $-\delta J\,(T-\tau_C)/\varepsilon$, which strengthens the field there.

The same relation accounts for the terminal delay. For slow signals, to first order in $\omega$, the field at the base edge follows Eq.~\eqref{eq:field} with the instantaneous injected current. Equation~\eqref{eq:total} at $x=0$ then becomes
\begin{equation}
J_{\rm tot}=J(0,t)-\tau_C\frac{dJ(0,t)}{dt},
\end{equation}
which is the first-order form of a signal delayed by $\tau_C$. By premise 5 the field change does not act back on $v(x)$.

\subsection{Two-step profile}

Let the velocity be $v_1$ for $0\le x<a$ and $v_2$ for $a<x\le W_d$. The two sections are crossed in the times
\begin{equation}
T_1=\frac{a}{v_1},\qquad T_2=\frac{W_d-a}{v_2},\qquad T=T_1+T_2 .
\end{equation}
Integrating Eq.~\eqref{eq:main} section by section gives
\begin{equation}
\tau_C=\frac{1}{v_1}\left(a-\frac{a^2}{2W_d}\right)+\frac{(W_d-a)^2}{2W_dv_2}.
\label{eq:two}
\end{equation}
Subtracting half the transit time leaves
\begin{equation}
\tau_C-\frac{T}{2}=\frac{a(W_d-a)}{2W_d}\left(\frac{1}{v_1}-\frac{1}{v_2}\right).
\label{eq:diff}
\end{equation}
The delay is shorter than half the transit time if the fast section comes first, $v_1>v_2$, and longer if it comes second.

At finite frequency, each section contributes the constant-velocity integral with its own transit angle. The second section carries the additional phase $-\omega T_1$ acquired in the first. With $F$ from Eq.~\eqref{eq:F},
\begin{equation}
B(\omega)=\frac{a}{W_d}F(\omega T_1)
+\left(1-\frac{a}{W_d}\right)e^{-j\omega T_1}F(\omega T_2).
\label{eq:Btwo}
\end{equation}
The mean square travel time needed in Eq.~\eqref{eq:mag} is
\begin{equation}
\langle t^2\rangle=\frac{a}{W_d}\frac{T_1^2}{3}
+\left(1-\frac{a}{W_d}\right)\left(T_1^2+T_1T_2+\frac{T_2^2}{3}\right).
\label{eq:t2}
\end{equation}

\subsection{Numerical illustration: an InP collector}

The collector is a depleted InP layer with $W_d=100$~nm at 300~K. The velocity profile is a model with assumed parameters: $v_1=400$~nm/ps up to $a=40$~nm, and $v_2=100$~nm/ps beyond. The results below belong to this model.

The section times are $T_1=0.100$~ps and $T_2=0.600$~ps, so the transit time is $T=0.700$~ps. The two terms of Eq.~\eqref{eq:two} are 0.0800~ps and 0.180~ps. Their sum is
\begin{equation}
\tau_C=0.260\ \mathrm{ps}.
\end{equation}
Half the transit time is 0.350~ps, which is longer, as Eq.~\eqref{eq:diff} requires for $v_1>v_2$. The mirrored profile, with the slow section at the base, has the delay $T-\tau_C=0.440$~ps. The equivalent constant velocity is $v_{\rm eff}=192$~nm/ps and lies between $v_2$ and $v_1$.

At a signal frequency of 300~GHz, Eq.~\eqref{eq:Btwo} gives $|B|=0.917$ and a phase of $-0.484$~rad. The lower bound on the magnitude from Eq.~\eqref{eq:mag} is 0.911. Minus the phase divided by $\omega$ is 0.257~ps, slightly below the low-frequency delay $\tau_C$.

The field change follows from the static relative permittivity of InP, 12.34 (300~K; compiled value, Rakita 2019). For a steady current increment $\delta J=1$~mA/$\mu$m$^2$, Eq.~\eqref{eq:field} gives $\delta E(0)=23.8$~kV/cm at the base edge and $\delta E(W_d)=-40.3$~kV/cm at the subcollector edge. The opposite signs reflect the constant voltage across the layer.